# The integrable exchange singularity of a slab-truncated Coulomb interaction: test program

```python
"""Slab-truncated Coulomb interaction and its exchange singularity.

Result under test: 1/r kept only for |z| < L/2 has the transform
  v(q,G) = 4 pi [1 - (-1)^j exp(-q L/2)] / (q^2 + G^2),  G = 2 pi j / L,
so v(q,0) = 2 pi L/q - pi L^2/2 + ..., integrable in two dimensions.
On an n x n mesh of spacing b = 2 pi/(n a), the missing value of 1/q at q = 0
is C/b, with C a constant of the square lattice.
Symbols: L cell height, a side of the square surface cell, q in-plane
wavevector, s width of a Gaussian p orbital, W exchange integral of a filled
band (exchange energy per electron -W/2, occupied-level shift -W).
Lengths in nm, energies in eV.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, dblquad
from scipy.special import erfc
from pyscf import gto

pi = np.pi
coulomb = const.e / (4 * pi * const.epsilon_0) * 1e9      # eV nm
bohr = const.physical_constants["Bohr radius"][0] * 1e9   # nm
hartree = coulomb / bohr                                  # eV

# Rough values in the regime of a NaCl(001) bilayer
a, L, layer_gap, s = 0.40, 2.0, 0.28, 0.05
mixing = 0.25


def slab_kernel(q, j, height):
    g = 2 * pi * j / height
    return 4 * pi * (1 - (-1) ** j * np.exp(-q * height / 2)) / (q**2 + g**2)


# In-plane transform of 1/r from its definition
q_test, z_test = 2.0, 0.3
plane = 2 * mp.pi * mp.quadosc(
    lambda r: r * mp.besselj(0, q_test * r) / mp.sqrt(r * r + z_test**2),
    [0, mp.inf], omega=q_test)
assert abs(float(plane) - 2 * pi * np.exp(-q_test * z_test) / q_test) < 1e-6


# Integration over the retained interval of z
def kernel_by_quadrature(q, j):
    g = 2 * pi * j / L
    return 2 * quad(lambda z: 2 * pi / q * np.exp(-q * z) * np.cos(g * z),
                    0, L / 2, epsabs=1e-11, epsrel=1e-12)[0]


for j in range(4):
    for q in (0.2, 1.7):
        assert abs(kernel_by_quadrature(q, j) - slab_kernel(q, j, L)) < 1e-8

# Leading, constant and linear terms at small q
q_small = 1e-3
small_value = kernel_by_quadrature(q_small, 0)
assert abs(small_value * q_small / (2 * pi * L) - 1) < 1e-3
finite_part = small_value - 2 * pi * L / q_small
assert abs(finite_part + pi * L**2 / 2 - pi * L**3 * q_small / 12) < 1e-5


# Interaction of two charged planes rebuilt from the discrete G sum
def plane_interaction(q, d):
    j = np.arange(1, 200001)
    sign = np.where(j % 2 == 0, 1.0, -1.0)
    g = 2 * pi * j / L
    terms = 4 * pi * (1 - sign * np.exp(-q * L / 2)) / (q**2 + g**2)
    return (slab_kernel(q, 0, L) + 2 * np.sum(terms * np.cos(g * d))) / L


d_far = 1.3
near_sum = plane_interaction(q_test, layer_gap)
far_sum = plane_interaction(q_test, d_far)
near_true = 2 * pi / q_test * np.exp(-q_test * layer_gap)
far_true = 2 * pi / q_test * np.exp(-q_test * d_far)
far_image = 2 * pi / q_test * np.exp(-q_test * (L - d_far))
assert abs(near_sum - near_true) < 1e-6
assert abs(far_sum - far_image) < 1e-6
assert abs(far_sum - far_true) > 0.1

# Lattice constant C: rapidly converging split against a damped direct sum
m = np.arange(-8, 9)
radius = np.hypot(*np.meshgrid(m, m))
radius = radius[radius > 0]
C = 4 - 2 * np.sum(erfc(np.sqrt(pi) * radius) / radius)


def damped_constant(alpha):
    top = int(6.5 / np.sqrt(alpha))
    k = np.arange(-top, top + 1)
    r = np.hypot(*np.meshgrid(k, k))
    r = r[r > 0]
    return pi**1.5 / np.sqrt(alpha) - np.sum(np.exp(-alpha * r**2) / r)


C_direct = 2 * damped_constant(5e-4) - damped_constant(1e-3)
assert abs(C - C_direct) < 1e-5
C_cell = 4 * np.log(1 + np.sqrt(2))
cell_numeric = 4 * dblquad(lambda x, y: 1 / np.hypot(x, y), 0, 0.5, 0, 0.5)[0]
assert abs(C_cell - cell_numeric) < 1e-5


# Real-space reference integrals for Gaussian p orbitals on two sites
def orbital_integrals(width):
    exponent = (bohr / width) ** 2 / 4
    mol = gto.M(atom=[["H", (0, 0, 0)], ["H", (a / bohr, 0, 0)]],
                basis={"H": [[1, [exponent, 1.0]]]}, unit="Bohr", verbose=0)
    eri = mol.intor("int2e") * hartree
    overlap = mol.intor("int1e_ovlp")[2, 5]
    return eri[2, 2, 2, 2], eri[0, 1, 1, 0], eri[2, 5, 5, 2], overlap


W_ref, K_ref, K_neighbour, overlap = orbital_integrals(s)
wide = 0.07
W_wide, _, K_neighbour_wide, overlap_wide = orbital_integrals(wide)


# Reciprocal-space sum with the point q = 0, G = 0 left out
def mesh_sum(n, height, pair="zz", truncated=True):
    b = 2 * pi / (n * a)
    q_max = 6.5 / s
    top = int(q_max / b)
    axis = b * np.arange(-top, top + 1)
    qx, qy = np.meshgrid(axis, axis)
    q2 = qx**2 + qy**2
    weight = np.exp(-s**2 * q2)
    if pair == "xy":
        weight = weight * s**4 * qx**2 * qy**2
    decay = np.exp(-np.sqrt(q2) * height / 2) if truncated else 0 * q2
    total = 0.0
    for j in range(int(q_max * height / (2 * pi)) + 1):
        g = 2 * pi * j / height
        denominator = q2 + g**2
        if j == 0:
            denominator[top, top] = 1.0
        term = weight * (1 - (-1) ** j * decay) / denominator
        if j == 0:
            term[top, top] = 0.0
        along_z = np.exp(-s**2 * g**2)
        if pair == "zz":
            along_z *= (1 - s**2 * g**2) ** 2
        total += (1 if j == 0 else 2) * along_z * np.sum(term)
    return coulomb * 4 * pi * total / (n**2 * a**2 * height)


def singular_part(n, constant):
    return coulomb * constant / (n * a)


def constant_part(n, height):
    return -coulomb * pi * height / (2 * n**2 * a**2)


meshes = (6, 12, 24, 48)
errors = {}
for n in meshes:
    base = mesh_sum(n, L) - W_ref
    errors[n] = (base,
                 base + singular_part(n, C_cell) + constant_part(n, L),
                 base + singular_part(n, C),
                 base + singular_part(n, C) + constant_part(n, L))

# For this p orbital the full treatment converges as n^-3;
# the cell average leaves a 1/n error
order = np.log2(abs(errors[12][3] / errors[24][3]))
assert abs(order - 3) < 0.15
assert abs(errors[48][3]) < 1e-4
for n in (24, 48):
    assert abs(errors[n][1] + singular_part(n, C - C_cell)) < 1e-3
order_omitted = np.log2(abs(errors[24][0] / errors[48][0]))
order_cell = np.log2(abs(errors[24][1] / errors[48][1]))
assert abs(order_cell - 1) < 0.05
assert abs(order_omitted - 1) < 0.15

# The completed sum does not depend on the cell height
other_height = 1.5
W_other = (mesh_sum(12, other_height) + singular_part(12, C)
           + constant_part(12, other_height))
height_change = W_other - (W_ref + errors[12][3])
assert abs(height_change) < 1e-7

# Orthogonal pair: no term at q = 0 is needed
K_mesh = mesh_sum(12, L, pair="xy")
assert abs(K_mesh - K_ref) < 1e-5

# Uncut interaction with one kz point: logarithmic growth
bare = {n: mesh_sum(n, L, truncated=False) for n in (12, 24, 48)}
bare_step = bare[48] - bare[24]
assert abs(bare_step - 2 * coulomb * np.log(2) / L) < 2e-3

# Rough sizes of what the model leaves out
eps_bulk, hole_radius, metal_distance = 2.3, 0.2, 0.3
polarization = coulomb * (1 - 1 / eps_bulk) / (2 * hole_radius)
image = coulomb / (4 * metal_distance)
thickness = layer_gap + 10 * s

print(f"e^2/(4 pi eps0) = {coulomb:.5f} eV nm")
print(f"surface cell a = {a:.2f} nm, cell height L = {L:.2f} nm")
print(f"layer spacing = {layer_gap:.2f} nm, orbital width s = {s:.3f} nm")
print(f"orbital rms radius = {np.sqrt(5) * s:.4f} nm")
print(f"film thickness with tails of 5 s = {thickness:.2f} nm")
print(f"smallest cell height for this Gaussian model = {2 * thickness:.2f} nm")
print(f"coefficient 2 pi L = {2 * pi * L:.4f} nm")
print(f"q*v(q,0) at q = 0.001/nm, by quadrature = {small_value*q_small:.4f} nm")
print(f"finite part at that q, by quadrature = {finite_part:.4f} nm^2")
print(f"-pi L^2/2 = {-pi * L**2 / 2:.4f} nm^2")
print(f"planes at q = {q_test:.1f}/nm, d = {layer_gap:.2f} nm: "
      f"sum {near_sum:.5f}, true {near_true:.5f} nm")
print(f"planes at q = {q_test:.1f}/nm, d = {d_far:.2f} nm: "
      f"sum {far_sum:.5f}, true {far_true:.5f} nm")
print(f"lattice constant C = {C:.7f}, damped sum = {C_direct:.7f}")
print(f"central-cell average constant = {C_cell:.7f}")
print(f"shortfall of cell average = {100 * (1 - C_cell / C):.2f} %")
print(f"real-space exchange integral W = {W_ref:.5f} eV")
print(f"exchange energy per electron -W/2 = {-W_ref / 2:.5f} eV")
print("errors of W in eV: omitted, cell average, no finite part, full")
for n in meshes:
    e = errors[n]
    print(f"  n = {n:2d}: {e[0]:.5f}, {e[1]:.5f}, {e[2]:.5f}, {e[3]:.7f}")
print(f"n = 12: singular part {singular_part(12, C):.5f} eV, "
      f"finite part {constant_part(12, L):.5f} eV")
print(f"observed order in 1/n, full (12 to 24) = {order:.3f}")
print(f"observed order, omitted (24 to 48) = {order_omitted:.3f}")
print(f"observed order, cell average (24 to 48) = {order_cell:.3f}")
print(f"change of W for L = {other_height:.1f} nm, n = 12 = "
      f"{height_change:.1e} eV")
print(f"exchange fraction = {mixing:.2f}")
print(f"unscreened hybrid, gap error from filled band, n = 12, omitted = {mixing * errors[12][0]:.4f} eV")
print(f"unscreened hybrid, gap error from filled band, n = 12, cell average = "
      f"{mixing * errors[12][1]:.4f} eV")
print(f"unscreened hybrid, gap error from filled band, n = 12, full = {mixing * errors[12][3]:.6f} eV")
print(f"orthogonal p pair: mesh {K_mesh:.6f}, real space {K_ref:.6f} eV")
for n in bare:
    print(f"uncut interaction, n = {n}: W = {bare[n]:.5f} eV")
print(f"growth from n = 24 to 48 = {bare_step:.5f} eV")
print(f"2 k ln2 / L = {2 * coulomb * np.log(2) / L:.5f} eV")
print(f"neighbour overlap = {overlap:.2e}, "
      f"four-neighbour exchange = {4 * K_neighbour:.2e} eV")
print(f"same for s = {wide:.2f} nm: overlap = {overlap_wide:.2e}, "
      f"exchange = {4 * K_neighbour_wide:.2e} eV")
print(f"exchange with two other p orbitals = {2 * K_ref:.4f} eV")
print(f"rough inputs: permittivity {eps_bulk:.1f}, hole radius "
      f"{hole_radius:.1f} nm, metal distance {metal_distance:.1f} nm")
print(f"crude bulk polarization energy of a hole = {polarization:.2f} eV")
print(f"image energy near a metal, charge in vacuum = {image:.2f} eV")
print("all tests passed")
```

Output:

```
e^2/(4 pi eps0) = 1.43996 eV nm
surface cell a = 0.40 nm, cell height L = 2.00 nm
layer spacing = 0.28 nm, orbital width s = 0.050 nm
orbital rms radius = 0.1118 nm
film thickness with tails of 5 s = 0.78 nm
smallest cell height for this Gaussian model = 1.56 nm
coefficient 2 pi L = 12.5664 nm
q*v(q,0) at q = 0.001/nm, by quadrature = 12.5601 nm
finite part at that q, by quadrature = -6.2811 nm^2
-pi L^2/2 = -6.2832 nm^2
planes at q = 2.0/nm, d = 0.28 nm: sum 1.79451, true 1.79451 nm
planes at q = 2.0/nm, d = 1.30 nm: sum 0.77471, true 0.23334 nm
lattice constant C = 3.9002649, damped sum = 3.9002649
central-cell average constant = 3.5254943
shortfall of cell average = 9.61 %
real-space exchange integral W = 13.26941 eV
exchange energy per electron -W/2 = -6.63471 eV
errors of W in eV: omitted, cell average, no finite part, full
  n =  6: -1.55942, -0.22956, 0.78068, -0.0046997
  n = 12: -0.97429, -0.11302, 0.19576, -0.0005880
  n = 24: -0.53601, -0.05629, 0.04901, -0.0000735
  n = 48: -0.28025, -0.02812, 0.01226, -0.0000092
n = 12: singular part 1.17005 eV, finite part -0.19634 eV
observed order in 1/n, full (12 to 24) = 3.000
observed order, omitted (24 to 48) = 0.936
observed order, cell average (24 to 48) = 1.001
change of W for L = 1.5 nm, n = 12 = 1.8e-15 eV
exchange fraction = 0.25
unscreened hybrid, gap error from filled band, n = 12, omitted = -0.2436 eV
unscreened hybrid, gap error from filled band, n = 12, cell average = -0.0283 eV
unscreened hybrid, gap error from filled band, n = 12, full = -0.000147 eV
orthogonal p pair: mesh 0.812413, real space 0.812413 eV
uncut interaction, n = 12: W = 12.48132 eV
uncut interaction, n = 24: W = 13.47869 eV
uncut interaction, n = 48: W = 14.47662 eV
growth from n = 24 to 48 = 0.99792 eV
2 k ln2 / L = 0.99811 eV
neighbour overlap = 3.35e-04, four-neighbour exchange = 5.97e-06 eV
same for s = 0.07 nm: overlap = 1.69e-02, exchange = 1.08e-02 eV
exchange with two other p orbitals = 1.6248 eV
rough inputs: permittivity 2.3, hole radius 0.2 nm, metal distance 0.3 nm
crude bulk polarization energy of a hole = 2.03 eV
image energy near a metal, charge in vacuum = 1.20 eV
all tests passed
```
